**Detection limit of the conductance method for a silica capacitor**

For depletion capacitance $C_D$ equal to oxide capacitance $C_{ox}$, the smallest detectable interface-state density is $D_{min}=2\eta C_{ox}/(q^2g_{max})$. Here $\eta$ (named `resolution` in the code) is the resolvable loss tangent, $q$ the elementary charge, and $g_{max}$ the maximum of $\ln(1+x^2)/(2x)$, with $x$ the angular frequency times the capture time. The program solves the periodic nonlinear rate equation for many trap levels and asserts that its small-signal response agrees with the closed form. It then searches for the density that gives the threshold loss in the full series circuit, and asserts agreement within 0.2 percent for three devices with the formula for general $C_D$, $\eta C_D(C_{ox}+C_D)/(q^2C_{ox}g_{max})$. Further assertions compare the depletion capacitance with a finite-difference Poisson solution, and test the area under the broadened loss curves and the losses from series resistance and the oxide. The output gives $1.07\times10^9$ cm⁻² eV⁻¹ for 10 nm of silica and $\eta=10^{-4}$. It also shows a limit near $1.1\times10^8$ cm⁻² eV⁻¹ for a lightly doped substrate, and about $1.8\times10^9$ cm⁻² eV⁻¹ when the surface potential has a spread of $2\,kT$ and the accompanying variation of $C_D$ is neglected.

## Numerical check

```python
"""
Result under test: with depletion capacitance C_D equal to oxide capacitance
Cox, a resolvable loss tangent delta = Gm/(omega*Cm) sets the smallest
detectable uniform interface-state density
    D_min = 2*delta*Cox/(q^2*g_max),  g_max = max of ln(1+x^2)/(2x),
which is about 1e9 per cm^2 per eV for 10 nm of silica and delta = 1e-4.
Symbols: x = omega*tau, tau = majority capture time at the surface,
psi = band bending, D = states per area and energy, q = elementary charge.
Internal units are SI, with D in 1/(m^2 eV), so q*D is a capacitance/area.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q, eps0, hbar = sc.e, sc.epsilon_0, sc.hbar
kappa_ox, kappa_si = 3.9, 11.7
thickness = 10e-9
resolution = 1e-4
temperature = 300.0
kT = sc.k * temperature / q          # eV, also volts
psi = 0.25                           # V


def trap_response(x, drive=0.01, points=15, step=0.25):
    """Complex trap capacitance / (q D) from the nonlinear rate equation.
    drive = amplitude of surface potential in units of kT/q."""
    theta = 2 * np.pi * np.arange(points) / points
    idx = np.arange(points)
    diff = idx[:, None] - idx[None, :]
    half = np.pi * diff / points
    safe = np.where(diff == 0, 1.0, np.sin(half))
    derivative = np.where(diff == 0, 0.0, 0.5 * (-1.0) ** diff / safe)
    level = np.arange(-20, 20 + step / 2, step)
    capture = np.exp(-drive * np.cos(theta))
    matrix = np.zeros((level.size, points, points))
    matrix += x * derivative
    matrix[:, idx, idx] += capture + np.exp(level)[:, None]
    rhs = np.broadcast_to(capture[:, None], (level.size, points, 1))
    occupation = np.linalg.solve(matrix, rhs)[:, :, 0]
    first = 2 * np.mean(occupation * np.exp(-1j * theta), axis=1)
    return -step * np.sum(first) / drive


def g_formula(x):
    return np.log1p(x**2) / (2 * x)


def terminal_capacitance(c_ox, c_semi, omega_r=0.0, oxide_loss=0.0):
    """Complex capacitance of oxide, semiconductor and resistor in series."""
    return 1 / (1 / (c_ox * (1 - 1j * oxide_loss)) + 1 / c_semi + 1j * omega_r)


def loss(c):
    return -c.imag / c.real


# Trap response: rate equation against the closed form
for x in (0.05, 0.5, 2.0, 10.0, 60.0):
    closed = np.log(1 + 1j * x) / (1j * x)
    assert abs(trap_response(x) - closed) < 1e-4

# Peak: stationarity condition against direct maximization of the response
x_peak = brentq(lambda x: 2 * x**2 / (1 + x**2) - np.log1p(x**2), 1, 4)
g_max = g_formula(x_peak)
found = minimize_scalar(lambda s: trap_response(np.exp(s)).imag,
                        bounds=(-1, 3), method="bounded")
assert abs(np.exp(found.x) - x_peak) < 5e-3
assert abs(-found.fun - g_max) < 1e-4
mesh_shift = abs(trap_response(x_peak, points=25, step=0.125).imag
                 - trap_response(x_peak).imag)
assert mesh_shift < 1e-6

# Exact terminal loss formula against the series circuit, large losses too
for gam, cp in ((0.3, 1.0), (0.9, 0.4), (0.05, 2.5)):
    direct = loss(terminal_capacitance(1.0, cp - 1j * gam))
    assert abs(direct - gam / (gam**2 + cp * (1 + cp))) < 1e-12


def density_by_search(c_ox, c_dep):
    """Density whose best-frequency terminal loss equals the resolution."""
    def excess(log_density):
        qd = q * np.exp(log_density)
        best = minimize_scalar(
            lambda s: -loss(terminal_capacitance(
                c_ox, c_dep + qd * trap_response(np.exp(s)))) / resolution,
            bounds=(-1, 3), method="bounded")
        return np.log(-best.fun)
    return np.exp(brentq(excess, np.log(1e11), np.log(1e15), xtol=1e-6))


def density_formula(c_ox, c_dep):
    return resolution * c_dep * (c_ox + c_dep) / (c_ox * g_max * q)


# Oxide, depletion width and doping that make the two capacitances equal
eps_ox, eps_si = kappa_ox * eps0, kappa_si * eps0
c_ox = eps_ox / thickness
c_dep = c_ox
width = eps_si / c_dep
doping = 2 * eps_si * (psi - kT) / (q * width**2)
c_series = c_ox * c_dep / (c_ox + c_dep)


def surface_field(u_surface, length=20.0, cells=4000):
    """Scaled surface field from finite-difference Poisson with mobile holes.
    Length unit is the Debye length, potential unit is kT/q."""
    h = length / cells
    y = np.linspace(0, length, cells + 1)
    u = u_surface * np.exp(-y)
    u[-1] = 0.0
    for _ in range(100):
        inner = u[1:-1]
        residual = (u[:-2] - 2 * inner + u[2:]) / h**2 - (1 - np.exp(-inner))
        band = np.full((3, cells - 1), 1 / h**2)
        band[1] = -2 / h**2 - np.exp(-inner)
        change = solve_banded((1, 1), band, -residual)
        u[1:-1] += change
        if np.max(np.abs(change)) < 1e-8:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    return (u[0] - u[1]) / h + h / 2 * (1 - np.exp(-u[0]))


debye = np.sqrt(eps_si * kT / (q * doping))
u_s = psi / kT
slope = (surface_field(u_s + 0.01) - surface_field(u_s - 0.01)) / 0.02
c_poisson = eps_si / debye * slope
assert abs(c_poisson / c_dep - 1) < 1e-3

# Detection limit: full search against closed form, three devices
light_doping = 1e22
c_light = eps_si / np.sqrt(2 * eps_si * (psi - kT) / (q * light_doping))
searched = []
for co, cd in ((c_ox, c_dep), (2 * c_ox, 2 * c_ox), (c_ox, c_light)):
    value = density_by_search(co, cd)
    # omitted trap capacitance shifts the result by a few parts in 1e4
    assert abs(value / density_formula(co, cd) - 1) < 2e-3
    searched.append(value)
d_min = density_formula(c_ox, c_dep)
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy in eV"][0]
d_atomic = resolution * kappa_ox / (2 * np.pi * g_max * thickness / bohr)
assert abs(d_atomic / (bohr**2 * hartree) / searched[0] - 1) < 2e-3
assert 0.8e13 < searched[0] < 1.3e13

# Other meaning of the resolution: conductance referred to Cox
c_at_limit = terminal_capacitance(
    c_ox, c_dep + q * d_min * trap_response(x_peak))
d_referred = d_min * resolution / (-c_at_limit.imag / c_ox)
assert abs(d_referred / d_min - 2) < 5e-3

# Frequency and size of the signal (rough capture data for silicon)
cross_section, velocity = 1e-20, 1e5       # m^2, m/s
p_surface = doping * np.exp(-psi / kT)
tau = 1 / (cross_section * velocity * p_surface)
omega = x_peak / tau
area = 1e-7                                # m^2
signal = omega * c_series * resolution * area
active_traps = d_min * kT * area
kT_hot = sc.k * 400 / q
frequency_hot = (x_peak * cross_section * velocity * doping
                 * np.exp(-psi / kT_hot) / (2 * np.pi))

# Surface-potential fluctuations (C_D taken as uniform)
z = np.linspace(-7, 7, 281)
weight = np.exp(-z**2 / 2)
weight /= weight.sum()


def g_broad(log_x, sigma):
    return np.sum(weight * g_formula(np.exp(log_x + sigma * z)))


broad_limits = []
for sigma in (1.0, 2.0):
    grid = np.linspace(-35, 45, 3201)
    total = sum(g_broad(s, sigma) for s in grid) * (grid[1] - grid[0])
    assert abs(total - np.pi / 2) < 1e-5
    top = minimize_scalar(lambda s: -g_broad(s, sigma),
                          bounds=(-3, 5), method="bounded")
    assert -top.fun < g_max
    broad_limits.append((sigma, -top.fun, d_min * g_max / -top.fun))

# Wafer resistance and dielectric loss. The resistance is for current flowing
# straight through a wafer with fully ionized acceptors; under a gate as small
# as the one above the current spreads, which lowers resistance times area.
mobility, wafer = 0.025, 500e-6            # m^2/(V s), m
resistance = wafer / (q * doping * mobility)
loss_wafer = loss(terminal_capacitance(c_ox, c_dep, omega * resistance))
assert abs(loss_wafer / (omega * resistance * c_series) - 1) < 1e-6
resistance_fake = resolution / (omega * c_series)
oxide_fake = resolution * (c_ox + c_dep) / c_dep
loss_oxide = loss(terminal_capacitance(c_ox, c_dep, 0.0, oxide_fake))
assert abs(loss_oxide / resolution - 1) < 1e-3
combined = loss(terminal_capacitance(
    c_ox, c_dep + q * d_min * trap_response(x_peak),
    omega * resistance, oxide_fake))
assert abs(combined / (resolution + loss_wafer + loss_oxide) - 1) < 2e-3

# Finite alternating drive
gate_drive = 0.020                         # V amplitude
surface_drive = gate_drive * c_ox / (c_ox + c_dep)
drive_change = (-trap_response(x_peak, surface_drive / kT).imag / g_max - 1)

# Field and a generous tunnelling estimate with a lowered square barrier
oxide_field = q * doping * width / eps_ox
barrier = 3.1 - oxide_field * thickness    # eV
decay = np.sqrt(2 * 0.42 * sc.m_e * barrier * q) / hbar
k_fermi = 2e10                            # 1/m
g_tunnel = (2 * q**2 / sc.h * k_fermi**2 / (4 * np.pi)
            * np.exp(-2 * decay * thickness))
log_tunnel_loss = np.log10(g_tunnel / (omega * c_ox))

# Acceptor ionization, degeneracy and minority carriers (rough constants)
n_valence, acceptor_energy, n_intrinsic = 3e25, 0.045, 1e16
n_one = n_valence / 4 * np.exp(-acceptor_energy / kT)
p_bulk = (-n_one + np.sqrt(n_one**2 + 4 * n_one * doping)) / 2
minority_ratio = (n_intrinsic**2 / doping * np.exp(psi / kT)) / p_surface
level_above_valence = kT * np.log(n_valence / p_surface)

print(f"Oxide thickness: {thickness*1e9:.1f} nm; kappa {kappa_ox}")
print(f"Silicon relative permittivity: {kappa_si}")
print(f"Temperature: {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"Loss-tangent resolution: {resolution:.1e}")
print(f"Oxide capacitance: {c_ox*1e2:.4f} uF/cm2")
print(f"Series capacitance: {c_series*1e2:.4f} uF/cm2")
print(f"Peak position omega*tau: {x_peak:.4f}")
print(f"Peak height g_max: {g_max:.5f}")
print(f"Mesh shift of peak height: {mesh_shift:.1e}")
print(f"Detection limit, formula: {d_min*1e-4:.4e} 1/(cm2 eV)")
print(f"Detection limit, search: {searched[0]*1e-4:.4e} 1/(cm2 eV)")
print(f"Detection limit: {d_min*1e-20:.4e} 1/(angstrom2 eV)")
print(f"Detection limit: {d_atomic:.4e} atomic units")
print(f"Trap/oxide capacitance q^2 D/Cox: {q*d_min/c_ox:.3e}")
print(f"Limit if loss referred to Cox: {d_referred*1e-4:.3e} 1/(cm2 eV)")
print(f"Limit for 5 nm, C_D=Cox: {searched[1]*1e-4:.3e} 1/(cm2 eV)")
print(f"Band bending: {psi:.3f} V")
print(f"Depletion width for C_D=Cox: {width*1e9:.2f} nm")
print(f"Doping for C_D=Cox: {doping*1e-6:.3e} 1/cm3")
print(f"Poisson C_D / Cox: {c_poisson/c_ox:.5f}")
print(f"Light doping: {light_doping*1e-6:.1e} 1/cm3")
print(f"Light doping C_D/Cox: {c_light/c_ox:.4f}")
print(f"Light doping limit: {searched[2]*1e-4:.3e} 1/(cm2 eV)")
print(f"Capture cross section (rough): {cross_section*1e4:.1e} cm2")
print(f"Thermal velocity (rough): {velocity*1e2:.1e} cm/s")
print(f"Surface hole density: {p_surface*1e-6:.3e} 1/cm3")
print(f"Capture time: {tau*1e6:.2f} us")
print(f"Peak frequency: {omega/(2*np.pi)/1e3:.3f} kHz")
print(f"Peak frequency at 400 K: {frequency_hot/1e3:.1f} kHz")
print(f"Probed level above valence band: {level_above_valence:.3f} eV")
print(f"Gate area: {area*1e4:.1e} cm2")
print(f"Conductance at limit: {signal*1e9:.3f} nS")
print(f"Traps within kT at limit: {active_traps:.3e}")
for sigma, height, limit in broad_limits:
    print(f"Fluctuation {sigma:.0f} kT: peak {height:.4f}, "
          f"limit {limit*1e-4:.3e} 1/(cm2 eV)")
print(f"Wafer: {wafer*1e6:.0f} um; mobility (rough) "
      f"{mobility*1e4:.0f} cm2/Vs")
print(f"Wafer resistance, no current spreading: {resistance*1e4:.3e} ohm cm2")
print(f"Wafer loss tangent, no current spreading: {loss_wafer:.3e}")
print(f"Resistance imitating limit: {resistance_fake*1e4:.3e} ohm cm2")
print(f"Oxide loss tangent imitating limit: {oxide_fake:.2e}")
print(f"Gate drive amplitude: {gate_drive*1e3:.0f} mV; "
      f"surface {surface_drive*1e3:.0f} mV")
print(f"Peak change from finite drive: {drive_change*100:.2f} percent")
print(f"Oxide field: {oxide_field*1e-8:.3f} MV/cm")
print(f"Lowered tunnel barrier: {barrier:.2f} eV; mass 0.42 (rough)")
print(f"log10 of tunnelling loss tangent: {log_tunnel_loss:.1f}")
print(f"Ionized acceptor fraction in bulk (rough): {p_bulk/doping:.2f}")
print(f"Degeneracy ratio p/Nv (rough): {p_bulk/n_valence:.4f}")
print(f"Surface electron/hole ratio (rough): {minority_ratio:.1e}")
print("success")
```

Running it gives:

```
Oxide thickness: 10.0 nm; kappa 3.9
Silicon relative permittivity: 11.7
Temperature: 300 K; kT = 0.02585 eV
Loss-tangent resolution: 1.0e-04
Oxide capacitance: 0.3453 uF/cm2
Series capacitance: 0.1727 uF/cm2
Peak position omega*tau: 1.9803
Peak height g_max: 0.40237
Mesh shift of peak height: 4.8e-11
Detection limit, formula: 1.0713e+09 1/(cm2 eV)
Detection limit, search: 1.0717e+09 1/(cm2 eV)
Detection limit: 1.0713e-07 1/(angstrom2 eV)
Detection limit: 8.1632e-07 atomic units
Trap/oxide capacitance q^2 D/Cox: 4.971e-04
Limit if loss referred to Cox: 2.143e+09 1/(cm2 eV)
Limit for 5 nm, C_D=Cox: 2.143e+09 1/(cm2 eV)
Band bending: 0.250 V
Depletion width for C_D=Cox: 30.00 nm
Doping for C_D=Cox: 3.221e+17 1/cm3
Poisson C_D / Cox: 0.99993
Light doping: 1.0e+16 1/cm3
Light doping C_D/Cox: 0.1762
Light doping limit: 1.110e+08 1/(cm2 eV)
Capture cross section (rough): 1.0e-16 cm2
Thermal velocity (rough): 1.0e+07 cm/s
Surface hole density: 2.033e+13 1/cm3
Capture time: 49.19 us
Peak frequency: 6.407 kHz
Peak frequency at 400 K: 71.9 kHz
Probed level above valence band: 0.367 eV
Gate area: 1.0e-03 cm2
Conductance at limit: 0.695 nS
Traps within kT at limit: 2.769e+04
Fluctuation 1 kT: peak 0.3259, limit 1.323e+09 1/(cm2 eV)
Fluctuation 2 kT: peak 0.2370, limit 1.819e+09 1/(cm2 eV)
Wafer: 500 um; mobility (rough) 250 cm2/Vs
Wafer resistance, no current spreading: 3.876e-03 ohm cm2
Wafer loss tangent, no current spreading: 2.694e-05
Resistance imitating limit: 1.439e-02 ohm cm2
Oxide loss tangent imitating limit: 2.00e-04
Gate drive amplitude: 20 mV; surface 10 mV
Peak change from finite drive: -1.31 percent
Oxide field: 0.448 MV/cm
Lowered tunnel barrier: 2.65 eV; mass 0.42 (rough)
log10 of tunnelling loss tangent: -33.7
Ionized acceptor fraction in bulk (rough): 0.83
Degeneracy ratio p/Nv (rough): 0.0089
Surface electron/hole ratio (rough): 2.4e-07
success
```
